# Midpoint temperature of a slab with conductivity proportional to inverse temperature

## Question

I am stuck on an exercise that prepares us for nonequilibrium heat simulations. A flat slab has one face held at 400 K and the other at 100 K. Its thermal conductivity is proportional to $1/T$. I am asked to show that in the steady state the middle of the slab is at 200 K, not 250 K.

My reasoning gives 250 K. In a steady state nothing changes with time, so the same heat passes through every layer. By Fourier's law the heat flux is proportional to the temperature gradient. The same flux everywhere should then mean the same gradient everywhere, which is a straight line from 400 K to 100 K, and the middle of that line is at 250 K.

Where does this go wrong? I am also not given the constant in front of $1/T$ or the thickness, so I do not see how a definite temperature can come out. Finally, if I ran such a simulation and divided the flux by the overall gradient, to which temperature would the resulting conductivity belong?

## Answer

Your first statement is right: the flux is the same in every layer. The step from equal flux to equal gradient is the one that fails, because it needs a conductivity that is the same in every layer. Here the cold layers conduct better than the hot ones, so they need a smaller gradient to pass the same heat.

### Assumptions and signs

Let $x$ be the depth measured from the hot face, and $L$ the thickness. The face temperatures are $T_h=400$ K at $x=0$ and $T_c=100$ K at $x=L$. Temperatures must be absolute, since the conductivity is

$$k(T)=\frac{A}{T},\qquad A>0 .$$

Heat flows along $x$ alone, there are no heat sources or side losses, and the crystal surfaces themselves are at the stated temperatures. Fourier's law holds locally. With the flux $q$ counted positive from hot to cold,

$$q=-k(T)\frac{dT}{dx}.$$

The minus sign makes $q$ positive, because $T$ falls as $x$ grows.

Now take a thin layer between $x$ and $x+dx$, of unit area. Heat enters at the rate $q(x)$ and leaves at the rate $q(x+dx)$. If $C$ is the heat capacity per volume, the balance is

$$C\,\frac{\partial T}{\partial t}\,dx=q(x)-q(x+dx)=-\frac{\partial q}{\partial x}\,dx .$$

In the steady state the left side is zero, so $dq/dx=0$ and $q$ is a constant.

### What would happen to your straight line

Suppose that the profile were straight at some moment. The gradient would have the same size, $(T_h-T_c)/L$, at both faces. The conductivities there, however, are in the ratio

$$\frac{k(T_c)}{k(T_h)}=\frac{A/T_c}{A/T_h}=\frac{T_h}{T_c}=4 .$$

Four times as much heat would leave through the cold face as entered through the hot one. The slab would lose energy, so this is not a steady state.

The balance equation also shows what happens at each depth. Insert $q=-(A/T)\,\partial T/\partial x$ and use the product rule:

$$C\frac{\partial T}{\partial t}
=\frac{\partial}{\partial x}\left(\frac{A}{T}\frac{\partial T}{\partial x}\right)
=A\left[\frac{1}{T}\frac{\partial^2T}{\partial x^2}-\frac{1}{T^2}\left(\frac{\partial T}{\partial x}\right)^2\right].$$

For a straight line the second derivative vanishes and the remaining term is negative. Every interior point, the middle included, therefore starts to cool. The line sags below its starting position.

### The steady profile

Set $q$ constant in Fourier's law and put in the conductivity:

$$q=-\frac{A}{T}\frac{dT}{dx}.$$

Separate the variables, so that depth stands on one side and temperature on the other:

$$q\,dx=-A\,\frac{dT}{T}.$$

Integrate from the hot face, where the temperature is $T_h$, to depth $x$, where it is $T(x)$. Since $q$ is constant it comes out of the integral:

$$qx=-A\left[\ln T(x)-\ln T_h\right]=A\ln\frac{T_h}{T(x)}. \tag{1}$$

The condition at the cold face, $T(L)=T_c$, fixes the flux:

$$q=\frac{A}{L}\ln\frac{T_h}{T_c}. \tag{2}$$

Put (2) into (1) and divide by $A$:

$$\ln\frac{T_h}{T(x)}=\frac{x}{L}\ln\frac{T_h}{T_c}. \tag{3}$$

The constant $A$ has dropped out, and the depth enters as the fraction $x/L$. This answers your worry about missing data. Doubling $A$ doubles the flux at every depth without changing the profile. Changing $L$ stretches the profile without changing the temperature at a given fraction of the thickness.

Change the sign of both sides of (3) and take the exponential:

$$T(x)=T_h\left(\frac{T_c}{T_h}\right)^{x/L}. \tag{4}$$

It is the logarithm of $T$ that falls along a straight line. Equal steps in depth multiply the temperature by equal factors, whereas your line subtracts equal amounts. At $x=L/2$,

$$T_m=T_h\sqrt{\frac{T_c}{T_h}}=\sqrt{T_hT_c}
=\sqrt{400\times100}\ \text{K}=200\ \text{K}.$$

This is the required result. The midpoint is at the geometric mean of the face temperatures, not at their arithmetic mean.

### Seeing it from the two halves

The two halves have equal thickness and carry equal flux. Integrating $q\,dx=-k\,dT$ over each half therefore requires

$$\int_{T_m}^{T_h}\frac{A}{T}\,dT=\int_{T_c}^{T_m}\frac{A}{T}\,dT .$$

These integrals are $A\ln(T_h/T_m)$ and $A\ln(T_m/T_c)$. They are equal when $T_h/T_m=T_m/T_c$. For your slab, $400/200=200/100=2$.

The hot half takes a drop of 200 K and the cold half a drop of 100 K. The poorer conductor needs the larger drop, just as the larger of two resistors in series takes the larger voltage.

### How far below the arithmetic mean?

The difference between the two means can be written as a square:

$$\frac{T_h+T_c}{2}-\sqrt{T_hT_c}
=\frac{T_h-2\sqrt{T_hT_c}+T_c}{2}
=\frac{\left(\sqrt{T_h}-\sqrt{T_c}\right)^2}{2}.$$

It is positive whenever the faces differ. Here it is $(20-10)^2/2=50$, in kelvin.

Your straight line does become a good approximation when the difference is small. Write $\bar T=(T_h+T_c)/2$ and $\Delta=T_h-T_c$, so that $T_h=\bar T+\Delta/2$ and $T_c=\bar T-\Delta/2$. Then

$$T_m=\sqrt{\bar T^2-\frac{\Delta^2}{4}}
=\bar T\sqrt{1-\frac{\Delta^2}{4\bar T^2}}
\approx\bar T-\frac{\Delta^2}{8\bar T},
\qquad \Delta\ll\bar T .$$

The last step uses $\sqrt{1-u}\approx1-u/2$ for small $u$. The shift is quadratic in $\Delta$, so halving the imposed difference at fixed $\bar T$ reduces it to about a quarter. In your exercise $\Delta$ is larger than $\bar T$, and the full square root is needed.

### Other conductivity laws

Let $k=BT^{-n}$ with $n\ne1$ and $B$ a positive constant. The condition of equal halves becomes

$$\int_{T_m}^{T_h}T^{-n}\,dT=\int_{T_c}^{T_m}T^{-n}\,dT .$$

Carry out the integrals and cancel the common factor $1/(1-n)$:

$$T_h^{1-n}-T_m^{1-n}=T_m^{1-n}-T_c^{1-n}.$$

Collect the terms in $T_m$ and solve:

$$T_m=\left[\frac{T_h^{1-n}+T_c^{1-n}}{2}\right]^{1/(1-n)}. \tag{5}$$

For constant conductivity, $n=0$, this gives the arithmetic mean, so your 250 K is the right answer to that problem. For $n\to1$, set $p=1-n$ and treat temperatures as numbers in kelvin. With $T^p=e^{p\ln T}\approx1+p\ln T$,

$$\ln T_m\approx\frac1p\ln\left[1+\frac p2\left(\ln T_h+\ln T_c\right)\right]
\to\frac{\ln T_h+\ln T_c}{2},$$

which is the geometric mean again.

The direction of the shift can be found for any smooth positive $k(T)$. Differentiating $k\,dT/dx=\text{constant}$ gives

$$k\frac{d^2T}{dx^2}+\frac{dk}{dT}\left(\frac{dT}{dx}\right)^2=0 .$$

If $k$ falls with temperature, the second derivative is positive and the profile lies below the straight line between the faces. If $k$ rises with temperature, the profile lies above it.

### Numbers for a gallium arsenide wafer

The exercise needs no material, but a real one shows the size of the flux and how well the assumptions hold. In GaAs the heat is carried mainly by lattice vibrations, the phonons. Near and above room temperature they scatter from one another more often as the crystal warms, which makes $k$ fall roughly as $1/T$.

Take a wafer 500 µm thick and a rough conductivity of 45 W/(m K) at 300 K. Then

$$A=45\times300\ \text{W/m}=13500\ \text{W/m}.$$

With $\ln4=1.3863$, equation (2) gives

$$q=\frac{13500}{5.00\times10^{-4}}\times1.3863\ \text{W/m}^2
=3.743\times10^7\ \text{W/m}^2,$$

or 3743 W/cm². The rough conductivity supports about two of these digits; the others are kept for comparisons within the model.

At the hot face $k=33.75$ W/(m K) and the gradient has the size 1.109 K/µm. At the cold face $k=135$ W/(m K) and the gradient is 0.277 K/µm. The products agree, as equal flux demands. Your straight profile would instead carry 2025 W/cm² at the hot face and 8100 W/cm² at the cold face.

Equation (4) gives 282.8 K at one quarter of the thickness and 141.4 K at three quarters. The temperature of 250 K does occur in the slab, but nearer the hot face. From (3),

$$x=L\,\frac{\ln(400/250)}{\ln4}=169.5\ \text{µm},$$

whereas the middle is at 250 µm.

A numerical solution that does not use the logarithm gives the same midpoint. The wafer was divided into 800 equal layers, each with the conductivity of its mean temperature, and the temperatures were corrected until all layers carried one flux. The midpoint came out at 200.000 K. The same procedure with constant conductivity gave 250.000 K.

The whole profile agreed with (4) to about $10^{-11}$ K, which is closer than a grid of this kind would normally allow. The reason is that for $k=A/T$ this layer rule happens to give the exact temperatures at the layer boundaries, although its flux still has a small grid error. For a layer with face temperatures $T_1$ and $T_2$, the numerical flux is proportional to $2(T_1-T_2)/(T_1+T_2)$, which depends on the ratio $T_2/T_1$ alone. Equal flux then means an equal ratio in every layer, and that is the geometric profile itself. The close agreement therefore says nothing about the grid error for another law.

### Which temperature belongs to the measured conductivity?

Dividing the flux by the overall gradient defines an apparent conductivity,

$$k_{\text{app}}=\frac{qL}{T_h-T_c}.$$

To find its temperature, multiply Fourier's law by $T$, which gives $qT\,dx=-A\,dT$, and integrate across the slab:

$$q\int_0^LT\,dx=A(T_h-T_c).$$

The integral is $L$ times the space-averaged temperature $T_{\text{av}}$. Hence $qLT_{\text{av}}=A(T_h-T_c)$, and

$$k_{\text{app}}=\frac{A}{T_{\text{av}}}=k(T_{\text{av}}).$$

Inserting (2) for $q$ gives the average itself:

$$T_{\text{av}}=\frac{T_h-T_c}{\ln(T_h/T_c)}=\frac{300\ \text{K}}{1.3863}=216.4\ \text{K}.$$

So the apparent conductivity, 62.4 W/(m K), belongs to 216.4 K. This is neither the midpoint temperature nor the mean of the face temperatures. The simple rule works because $1/k$ is a straight-line function of $T$; for a law without this property the average temperature need not be the right label.

If you assigned the measured value to 250 K, you would be placing it where the model has 54.0 W/(m K). Conversely, using the conductivity at 250 K to predict the flux gives 3240 W/cm², which is 13.4 % below the correct model value.

A simulation must also have reached its steady state before you read the profile. I followed the time-dependent balance for this wafer with a constant heat capacity of 1.70 J/(cm³ K), switching the faces suddenly to 400 K and 100 K. When the interior started at 100 K, the midpoint was within 1 K of its final value after 3.1 ms. When it started at 400 K, this took 3.9 ms. Both runs ended at 200 K, so the starting state affected the waiting time but not the result. The heat capacity is not really constant over this range: a Debye estimate falls to about 1.06 J/(cm³ K) at 100 K. Letting $C$ follow that estimate shortens the two times to about 2.8 ms and 3.8 ms; the steady profile does not depend on $C$.

The waiting time depends strongly on thickness. With $\xi=x/L$ and $\tau=At/(CL^2)$, the balance equation becomes

$$\frac{\partial T}{\partial\tau}=\frac{\partial}{\partial\xi}\left(\frac1T\frac{\partial T}{\partial\xi}\right),$$

which contains no material constant and no length. For the same face and starting temperatures, and constant $C$, the time to settle is therefore proportional to $CL^2/A$.

### How well does the model describe a real wafer?

If the contacts at the faces are good, the largest correction among those estimated here comes from the conductivity law. Over this range the conductivity of GaAs falls somewhat faster than $1/T$. Take $n=1.2$ as a rough exponent and hold the value at 300 K fixed. Equation (5) then gives a midpoint of 190.6 K, about 9 K lower, and the flux rises to 4072 W/cm², about 9 % above the $1/T$ result. The midpoint falls because a steeper law favours the cold side further. The exponent is only rough, and the result is sensitive to it: $n=1.1$ gives about 195 K, while $n=1.4$ gives about 182 K and a flux about 19 % above the $1/T$ result. A real wafer should thus not be expected to show 200 K to the nearest kelvin, but the correction leads away from 250 K.

The flux is far above what ordinary cooling of a whole wafer face can remove, so the fixed face temperatures are an idealization. Even a good solid contact has some thermal resistance. With a rough value of $10^{-8}$ m² K/W at each face, the temperature drops by $\delta=0.37$ K at each contact. The crystal surfaces are then at $T_h-\delta$ and $T_c+\delta$, and to first order in $\delta$

$$\sqrt{(T_h-\delta)(T_c+\delta)}\approx T_m+\frac{\delta(T_h-T_c)}{2T_m}.$$

The shift is $0.37\times300/400\approx0.28$ K, in agreement with the full solution, 200.28 K. A contact a hundred times more resistive would cost tens of kelvin at each face. In that case $T_h$ and $T_c$ in the formula must be the temperatures just inside the crystal, not those of the heater and the cooler.

Fourier's law also needs the temperature to change little over the distance a phonon travels between collisions. The kinetic estimate $\Lambda=3k/(Cv)$, with a rough sound speed $v=3500$ m/s and a Debye heat capacity at each face temperature, gives 16 nm at the hot face and 109 nm at the cold face. Over one such path at the cold face the temperature changes by 0.03 K. Real phonons have a spread of paths, and a noticeable part of the heat is carried by phonons whose paths are more than ten times this estimate. Over ten times this length the change is 0.3 K, and over a hundred times, about 11 µm, it is still only about 3 K. The 500 µm wafer is thus thick enough for a local conductivity to be a sensible description.

This matters for your simulations. An atomistic cell a few tens of nanometres long is comparable to these paths. Phonons can then cross much of it without a collision, temperature jumps can appear at the thermostats, and the conductivity can depend on the cell length. The derivation above does not cover that case, so a midpoint away from 200 K in such a cell would not by itself show that the bulk conductivity departs from $1/T$.

Two other heat paths are small here. For a chosen $10^{16}$ electrons per cm³ and a rough mobility of 8000 cm²/(V s), the Wiedemann–Franz law gives an electronic conductivity of order 0.01 W/(m K) at 300 K, against 45 W/(m K) in total. This uses the Lorenz number of a metal; for so dilute an electron gas the proper factor depends on the scattering, but the order of magnitude is the same. Radiation through a transparent wafer between black faces has the scale $n_r^2\sigma(T_h^4-T_c^4)$, where $n_r$ is the refractive index and $\sigma$ the Stefan–Boltzmann constant. With a rough $n_r=3.3$ this is 1.6 W/cm², or 0.04 % of the conducted flux.

Finally, do not carry the $1/T$ law down to very low temperatures. As $T_c\to0$ at fixed $T_h$, equation (2) makes the flux grow without limit, because the integral of $A/T$ over temperature diverges at its lower end. In a real crystal, phonon collisions with defects and surfaces limit the conductivity, and it falls again as the heat capacity vanishes. There you would return to the condition that does not depend on the $1/T$ law,

$$\int_{T_m}^{T_h}k(T)\,dT=\int_{T_c}^{T_m}k(T)\,dT,$$

and solve it for $T_m$ with the actual $k(T)$. Most of the values used above are listed in the numerical output below.

## Computed results

```
Hot face, cold face: 400, 100 K
Thickness: 500 um
Conductivity at 300 K (rough input): 45.0 W/(m K)
Constant A: 13500 W/m
Midpoint, formula: 200.000 K
Midpoint, numerical steady state: 200.000 K
Midpoint, constant-conductivity control: 250.000 K
Temperature at x/L = 0.25: 282.8 K
Temperature at x/L = 0.75: 141.4 K
Largest profile difference: 8.6e-12 K
Drop over hot half: 200.0 K
Drop over cold half: 100.0 K
ln(T_hot/T_cold): 1.3863
Flux, formula: 3743.0 W/cm^2
Flux, numerical: 3743.0 W/cm^2
Flux from hot-half integral: 3743.0 W/cm^2
Flux from cold-half integral: 3743.0 W/cm^2
Conductivity at hot face: 33.75 W/(m K)
Conductivity at cold face: 135.00 W/(m K)
Gradient size at hot face: 1.1090 K/um
Gradient size at cold face: 0.2773 K/um
Straight profile, hot-face flux: 2025 W/cm^2
Straight profile, cold-face flux: 8100 W/cm^2
Depth where T is 250 K: 169.5 um
Space-averaged temperature: 216.40 K
Apparent conductivity: 62.38 W/(m K)
Conductivity at 250 K: 54.00 W/(m K)
Flux using that value: 3240.0 W/cm^2
Error of that flux: -13.4 %
Heat capacity in transient: 1.70 J/(cm^3 K)
Start cold: midpoint at 20 ms: 200.000 K
Start cold: within 1 K after 3.11 ms
Start hot: midpoint at 20 ms: 200.000 K
Start hot: within 1 K after 3.94 ms
Exponent 1.2: midpoint 190.6 K
Exponent 1.2: flux 4072 W/cm^2
Contact resistance (rough input): 1e-08 m^2 K/W
With contacts: midpoint 200.28 K
With contacts: drop at each face 0.37 K
Debye temperature (rough input): 350 K
Atom density (rough input): 4.4e+22 cm^-3
Sound speed (rough input): 3500 m/s
Phonon path at hot face: 16 nm
Phonon path at cold face: 109 nm
T change over one cold-face path: 0.030 K
T change over ten such paths: 0.30 K
Electron density (chosen): 1e+16 cm^-3
Electron mobility (rough input): 8000 cm^2/(V s)
Electronic conductivity at 300 K: 0.0094 W/(m K)
Refractive index (rough input): 3.3
Internal radiation, black-body scale: 1.57 W/cm^2
Radiation relative to conduction: 0.042 %
```
